# Cramér-Rao bound for film thickness from a sinusoidal fringe spectrum: a numerical check

```python
"""
Cramer-Rao bound for film thickness from a sinusoidal fringe spectrum.

Signal: offset + amplitude*cos(2*n*d*k + phase), k = k0 + j*dk, j = 0..N-1,
with independent Gaussian noise of standard deviation sigma.
Unknown: offset, amplitude, phase, thickness d. Known: film index n, sigma.
Result under test, to leading order, for several fringes in the band and a
phase step per sample well away from multiples of pi:
    sd(d) >= sqrt(6)*sigma / (amplitude*n*dk*sqrt(N*(N^2-1)))
so the uncertainty falls as N^(-3/2) at fixed wavenumber spacing dk.
Energies are in eV, lengths in nm; the formula is evaluated in atomic units,
where k = alpha*E, and converted at the end.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

HBARC = const.hbar * const.c / const.e * 1e9            # eV nm
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e9  # nm
ALPHA = const.fine_structure

# Rough typical values for a thermal oxide film on silicon
n_film, n_sub = 1.46, 3.8
d_true = 2000.0
E_low, dE, N = 1.2, 0.01, 121
sigma = 0.001
film_curvature = 0.003      # index change per eV^2, rough
sub_slope = 0.5             # substrate index change per eV, rough
index_error = 0.001
aperture = 0.1              # numerical aperture of the illumination
dn_dT, delta_T = 1e-5, 5.0  # 1/K (rough), K


def energies(count, step=dE):
    return E_low + step * np.arange(count)


def reflectance(delta, nf, ns):
    """Full reflectance of one film, all internal reflections summed."""
    r1 = (1 - nf) / (1 + nf)
    r2 = (nf - ns) / (nf + ns)
    c = 2 * r1 * r2 * np.cos(delta)
    return (r1**2 + r2**2 + c) / (1 + (r1 * r2)**2 + c)


def fringe_model(E):
    k = E / HBARC
    return lambda p: p[0] + p[1] * np.cos(2 * n_film * p[3] * k + p[2])


def bound_from_definition(model, params, free=(0, 1, 2, 3)):
    """Invert the Fisher matrix built from complex-step derivatives."""
    h = 1e-30
    columns = []
    for i in free:
        p = np.array(params, dtype=complex)
        p[i] += 1j * h
        columns.append(np.imag(model(p) + 0j) / h)
    # a constant derivative (offset) must have one entry per sample
    J = np.array(columns).T
    scale = np.linalg.norm(J, axis=0)
    Js = J / scale
    inverse = np.linalg.inv(Js.T @ Js / sigma**2)
    return np.sqrt(inverse[-1, -1]) / scale[-1]


def bound_formula(count, step, amp):
    dk = ALPHA * step / HARTREE
    root = np.sqrt(count * (count**2 - 1.0))
    return np.sqrt(6) * sigma / (amp * n_film * dk * root) * BOHR


# Fringe amplitude: first Fourier coefficient of the full reflectance
r1 = (1 - n_film) / (1 + n_film)
r2 = (n_film - n_sub) / (n_film + n_sub)
q = r1 * r2
product = (1 - r1**2) * (1 - r2**2) / (1 - q**2)
amp, offset = 2 * q * product, 1 - product
grid = 2 * np.pi * np.arange(256) / 256
R_grid = reflectance(grid, n_film, n_sub)
harmonic = [2 * np.mean(R_grid * np.cos(j * grid)) for j in (1, 2)]
assert abs(harmonic[0] - amp) < 1e-12
assert abs(np.mean(R_grid) - offset) < 1e-12
assert abs(abs(harmonic[1] / harmonic[0]) - q) < 1e-10

E = energies(N)
k = E / HBARC
E_mid = E.mean()
omega = 2 * n_film * d_true * dE / HBARC
truth = [offset, amp, 0.0, d_true]
bound = bound_from_definition(fringe_model(E), truth)
leading = bound_formula(N, dE, amp)

# Oscillating sums stay below the summation-by-parts bounds
rng = np.random.default_rng(7)
for _ in range(500):
    count = int(rng.integers(5, 400))
    w = rng.uniform(0.05, 3.0)
    m = np.arange(count) - (count - 1) / 2
    for power, factor in ((0, 1), (1, 3), (2, 3)):
        total = abs(np.sum(m**power * np.exp(2j * w * m)))
        limit = factor * m[-1]**power / abs(np.sin(w))
        assert total <= limit * (1 + 1e-9) + 1e-9

# Deviation from the leading formula stays within a 1/N limit in all cases tried
worst_at_N = 0.0
for count in (N, 4 * N, 16 * N):
    for d in (1500.0, 2000.0, 4000.0):
        w = 2 * n_film * d * dE / HBARC
        for phase in np.linspace(0, np.pi, 9):
            b = bound_from_definition(fringe_model(energies(count)),
                                      [offset, amp, phase, d])
            deviation = abs(b / bound_formula(count, dE, amp) - 1)
            assert deviation * count * abs(np.sin(w)) < 3
            if count == N and d == d_true:
                worst_at_N = max(worst_at_N, deviation)

# Exponent at fixed spacing, from the Fisher matrix alone
b_small, b_large = [bound_from_definition(fringe_model(energies(c)), truth)
                    for c in (1000, 8000)]
exponent_spacing = np.log(b_large / b_small) / np.log(8)
assert abs(exponent_spacing + 1.5) < 0.01

# Exponent when the band is fixed and only the sampling gets denser
width = N * dE
fixed_band = []
for count in (N, 8 * N):
    E_dense = E_low + (np.arange(count) + 0.5) * width / count
    fixed_band.append(bound_from_definition(fringe_model(E_dense), truth))
exponent_band = np.log(fixed_band[1] / fixed_band[0]) / np.log(8)
assert abs(exponent_band + 0.5) < 0.01

# Phase at k = 0 known: rms wavenumber replaces its spread
known = bound_from_definition(fringe_model(E), truth, free=(0, 1, 3))
known_formula = np.sqrt(2) * sigma / (amp * 2 * n_film * np.sqrt(np.sum(k**2)))
assert abs(known / known_formula - 1) < 0.10
rms_over_spread = np.sqrt(np.mean(k**2)) / np.std(k)
assert abs(bound / known / rms_over_spread - 1) < 0.15

# Less than one fringe: the leading formula must fail
d_thin = 100.0
thin = bound_from_definition(fringe_model(E), [offset, amp, 0.0, d_thin])
thin_fringes = 2 * n_film * d_thin * (E[-1] - E[0]) / HBARC / (2 * np.pi)
assert thin_fringes < 1 and thin > 5 * leading


def basis(d):
    delta = 2 * n_film * d * k
    return np.column_stack([np.ones(N), np.cos(delta), np.sin(delta)])


# Simulated least-squares fits reach the bound
trials = 10000
clean = fringe_model(E)(truth)
data = clean[:, None] + sigma * rng.standard_normal((N, trials))
d_grid = d_true + bound * np.linspace(-8, 8, 81)
explained = np.array([np.sum((np.linalg.qr(basis(d))[0].T @ data)**2, axis=0)
                      for d in d_grid])
best = np.clip(np.argmax(explained, axis=0), 1, len(d_grid) - 2)
col = np.arange(trials)
left, mid, right = [explained[best + s, col] for s in (-1, 0, 1)]
step = d_grid[1] - d_grid[0]
fits = d_grid[best] + 0.5 * step * (left - right) / (left - 2 * mid + right)
fit_sd, fit_bias = fits.std(ddof=1), fits.mean() - d_true
assert abs(fit_sd / bound - 1) < 0.03      # sampling error is about 0.7 %
assert abs(fit_bias) < 4 * bound / np.sqrt(trials)


def fitted_shift(spectrum):
    """Thickness error when a plain sinusoid is fitted to noise-free data."""
    def misfit(d):
        Q = np.linalg.qr(basis(d))[0]
        return np.sum((spectrum - Q @ (Q.T @ spectrum))**2)
    res = minimize_scalar(misfit, bounds=(d_true - 100, d_true + 100),
                          method="bounded", options={"xatol": 1e-7})
    return res.x - d_true


# Effects left out of the sinusoidal model
assert abs(fitted_shift(clean)) < 1e-3
nf_E = n_film + film_curvature * (E**2 - E_mid**2)
ns_E = n_sub + sub_slope * (E - E_mid)
delta_const = 2 * n_film * d_true * k
delta_disp = 2 * nf_E * d_true * k
shift_multiple = fitted_shift(reflectance(delta_const, n_film, n_sub))
shift_sub = fitted_shift(reflectance(delta_const, n_film, ns_E)) - shift_multiple
shift_disp = fitted_shift(offset + amp * np.cos(delta_disp))
shift_all = fitted_shift(reflectance(delta_disp, nf_E, ns_E))
n_group = n_film + 2 * film_curvature * E_mid**2
shift_group = d_true * (n_group / n_film - 1)
assert abs(shift_disp / shift_group - 1) < 0.15
wrong_index = d_true * n_film / (n_film + index_error) - d_true
pupil = aperture**2 * (np.arange(1000) + 0.5) / 1000
shift_cone = d_true * (np.mean(np.sqrt(1 - pupil / n_film**2)) - 1)
shift_temp = d_true * dn_dT * delta_T / n_film
contrast = np.sin(omega / 2) / (omega / 2)


def full_model(p):
    return p[0] + p[1] * reflectance(2 * nf_E * p[3] * k + p[2], nf_E, ns_E)


bound_full = bound_from_definition(full_model, [0.0, 1.0, 0.0, d_true])

fringes = omega * (N - 1) / (2 * np.pi)
print(f"film index {n_film}, substrate index {n_sub} (rough)")
print(f"film thickness {d_true:.0f} nm")
print(f"photon energy {E[0]:.2f} to {E[-1]:.2f} eV, step {dE} eV, N = {N}")
print(f"reflectance noise sigma {sigma}")
print(f"hbar*c {HBARC:.3f} eV nm")
print(f"wavenumber step {ALPHA * dE / HARTREE:.4e} atomic units")
print(f"fringe offset {offset:.4f}, amplitude {amp:.4f}")
print(f"amplitude/sigma {amp / sigma:.1f}")
print(f"phase step omega {omega:.4f} rad, fringes in band {fringes:.2f}")
print(f"bound, leading formula {leading:.4f} nm = {10 * leading:.3f} angstrom")
print(f"bound, full Fisher matrix {bound:.4f} nm")
print(f"largest deviation over the phases tried at this N {100 * worst_at_N:.2f} %")
for count in (61, 121, 241):
    b = bound_from_definition(fringe_model(energies(count)), truth)
    f = bound_formula(count, dE, amp)
    print(f"N = {count}: Fisher {b:.4f} nm, formula {f:.4f} nm")
print(f"exponent, fixed spacing, N 1000 to 8000: {exponent_spacing:.4f}")
print(f"exponent, fixed band, N {N} to {8 * N}: {exponent_band:.4f}")
print(f"simulated fits: {trials}, sd {fit_sd:.4f} nm, bias {fit_bias:.4f} nm")
print(f"bound with phase at k=0 known: Fisher {known:.4f} nm")
print(f"bound with phase at k=0 known: formula {known_formula:.4f} nm")
print(f"rms wavenumber / spread {rms_over_spread:.3f}")
print(f"thin film {d_thin:.0f} nm: {thin_fringes:.2f} fringes in band")
print(f"thin film at phase zero: Fisher bound {thin:.2f} nm, {thin / leading:.0f} x formula")
print("Thickness shifts of the plain sinusoidal fit, noise-free data, thick film only:")
print(f"  second harmonic / fundamental {q:.4f}")
print(f"  multiple reflections {shift_multiple:+.3f} nm")
print(f"  substrate index slope {sub_slope} per eV: {shift_sub:+.3f} nm")
print(f"  film index curvature {film_curvature} per eV^2: {shift_disp:+.2f} nm")
print(f"  group index at {E_mid:.2f} eV: {n_group:.4f}")
print(f"  shift predicted by group index {shift_group:+.2f} nm")
print(f"  these three effects together {shift_all:+.2f} nm")
print(f"  assumed index too high by {index_error}: {wrong_index:+.3f} nm")
print(f"  cone of numerical aperture {aperture}: {shift_cone:+.3f} nm")
print(f"  warming by {delta_T:.0f} K, dn/dT {dn_dT:.0e} per K: {shift_temp:+.3f} nm")
print(f"fringe contrast kept at resolution of one step {contrast:.4f}")
print(f"noise bound, full reflectance, known dispersion {bound_full:.4f} nm")
print("checks complete")
```

It prints:

```
film index 1.46, substrate index 3.8 (rough)
film thickness 2000 nm
photon energy 1.20 to 2.40 eV, step 0.01 eV, N = 121
reflectance noise sigma 0.001
hbar*c 197.327 eV nm
wavenumber step 2.6817e-06 atomic units
fringe offset 0.2206, amplitude 0.1297
amplitude/sigma 129.7
phase step omega 0.2960 rad, fringes in band 5.65
bound, leading formula 0.1918 nm = 1.918 angstrom
bound, full Fisher matrix 0.1853 nm
largest deviation over the phases tried at this N 4.22 %
N = 61: Fisher 0.5340 nm, formula 0.5359 nm
N = 121: Fisher 0.1853 nm, formula 0.1918 nm
N = 241: Fisher 0.0674 nm, formula 0.0682 nm
exponent, fixed spacing, N 1000 to 8000: -1.4993
exponent, fixed band, N 121 to 968: -0.4998
simulated fits: 10000, sd 0.1843 nm, bias 0.0019 nm
bound with phase at k=0 known: Fisher 0.0361 nm
bound with phase at k=0 known: formula 0.0365 nm
rms wavenumber / spread 5.250
thin film 100 nm: 0.28 fringes in band
thin film at phase zero: Fisher bound 4.16 nm, 22 x formula
Thickness shifts of the plain sinusoidal fit, noise-free data, thick film only:
  second harmonic / fundamental 0.0832
  multiple reflections -1.325 nm
  substrate index slope 0.5 per eV: +0.875 nm
  film index curvature 0.003 per eV^2: +27.60 nm
  group index at 1.80 eV: 1.4794
  shift predicted by group index +26.63 nm
  these three effects together +26.96 nm
  assumed index too high by 0.001: -1.369 nm
  cone of numerical aperture 0.1: -2.347 nm
  warming by 5 K, dn/dT 1e-05 per K: +0.068 nm
fringe contrast kept at resolution of one step 0.9964
noise bound, full reflectance, known dispersion 0.1826 nm
checks complete
```
